**Equivalent semiconductor length of a contact**

A contact of specific resistivity ρ_c on a semiconductor of resistivity ρ has the resistance of a length ℓ = ρ_c/ρ, provided that the current is uniform and the cross-sections are equal. For 1×10⁻⁸ Ω cm² and 1×10⁻³ Ω cm, ℓ is 100 nm. The program asserts that a two-dimensional conduction solver reproduces this length, and compares the solver with a spreading series for a half-covered end face and with the transfer-length formula for a contact on top of a film. The output gives added lengths of 210.8 nm for the half-covered face and 65.8 nm for the top contact, against 62.7 nm from the transfer-length formula. Direct sums over wavevector test the electron density and the ballistic conductance, while quadrature tests the depletion width and the tunnelling exponent. The depletion width (3.53 nm) and the bulk length equal in resistance to the ballistic limit (6.52 nm) are both small beside ℓ. The silicon parameters are rough, and ρ_c is an input, not a prediction.

## Program and output

```python
"""
Result under test: a contact of specific resistivity rho_c (ohm cm2), crossed
uniformly by the current, has the resistance of a semiconductor length
    ell = rho_c / rho
when contact and semiconductor (resistivity rho, ohm cm) have equal areas.
Also tested: a contact covering part of an end face, and a contact on top of a
film of thickness t, with transfer length L_T = sqrt(ell * t).
Estimates of neglected effects use rough values for heavily doped n-silicon.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.optimize import brentq, minimize_scalar
from scipy.sparse import diags, identity, kron
from scipy.sparse.linalg import spsolve

# ---------------- Main estimate ----------------
rho_c = 1e-8             # ohm cm2
rho = 1e-3               # ohm cm
cm_to_nm = 1e7
ell = rho_c / rho * cm_to_nm       # nm
side = 40.0                        # nm, side of square contact
area = (side / cm_to_nm) ** 2      # cm2
resistance = rho_c / area          # ohm
current_density = 1e6              # A/cm2
current = current_density * area   # A
contact_drop = current * resistance

# ---------------- Two-dimensional conduction ----------------
rho_nm = rho * cm_to_nm            # ohm nm
rho_c_nm = rho_c * cm_to_nm ** 2   # ohm nm2


def neumann_matrix(n):
    """Difference matrix of a chain with insulated ends."""
    main = np.full(n, 2.0)
    main[0] = main[-1] = 1.0
    return diags([-np.ones(n - 1), main, -np.ones(n - 1)], [-1, 0, 1])


def equivalent_total_length(length, height, step, end=0.0, top=0.0,
                            interface=rho_c_nm):
    """Resistance from the left face to the grounded metal, expressed as a
    length (nm) of the same film. The metal touches a height 'end' of the
    right face and/or the last 'top' nm of the upper face."""
    nx, ny = round(length / step), round(height / step)
    matrix = (kron(neumann_matrix(nx), identity(ny))
              + kron(identity(nx), neumann_matrix(ny))) / rho_nm
    extra = np.zeros((nx, ny))
    source = np.zeros((nx, ny))
    extra[0, :] += 2 / rho_nm
    source[0, :] = 2 / rho_nm
    contact_conductance = step / (interface + rho_nm * step / 2)
    if end:
        extra[-1, :round(end / step)] += contact_conductance
    if top:
        extra[nx - round(top / step):, -1] += contact_conductance
    system = (matrix + diags(extra.ravel())).tocsc()
    voltage = spsolve(system, source.ravel()).reshape(nx, ny)
    line_current = np.sum(2 / rho_nm * (1 - voltage[0, :]))
    return height / (rho_nm * line_current)


# Full face: extrapolate computed resistance to zero
bar_lengths = np.array([50.0, 100.0, 200.0])
totals = np.array([equivalent_total_length(L, 40, 2, end=40)
                   for L in bar_lengths])
slope, offset = np.polyfit(bar_lengths, totals, 1)
ell_solver = offset / slope
assert abs(ell_solver - ell) < 1e-5 * ell
ideal_longer_bar = equivalent_total_length(100 + ell, 40, 2, end=40,
                                           interface=0.0)
assert abs(totals[1] - ideal_longer_bar) < 1e-6 * totals[1]

# Half of the end face covered
strip_height, fraction = 40.0, 0.5
half_added = equivalent_total_length(120, strip_height, 0.5,
                                     end=fraction * strip_height) - 120
spreading_solver = half_added - ell / fraction
orders = np.arange(1, 20001)
spreading_series = (2 * strip_height / (np.pi ** 3 * fraction ** 2)
                    * np.sum(np.sin(orders * np.pi * fraction) ** 2
                             / orders ** 3))
# The series assumes uniform flux; the solver lets the flux adjust slightly
assert abs(spreading_solver / spreading_series - 1) < 0.05

# Contact on top of a film
film, contact_length = 20.0, 40.0


def top_contact_length(thickness):
    transfer = np.sqrt(ell * thickness)
    return transfer / np.tanh(contact_length / transfer)


transfer_length = np.sqrt(ell * film)
top_formula = top_contact_length(film)
top_solver = equivalent_total_length(100, film, 0.5, top=contact_length) - 60
thin_solver = equivalent_total_length(50, 2, 0.25, top=contact_length) - 10
# Vertical film resistance is of relative order t/(3 ell)
assert abs(thin_solver / top_contact_length(2.0) - 1) < 0.02
assert 0 < top_solver / top_formula - 1 < 0.10

# ---------------- Rough silicon parameters, SI inside ----------------
q, hbar, m0 = const.e, const.hbar, const.m_e
temperature = 300.0
kT = const.k * temperature
mobility = 100.0                   # cm2/Vs, rough
density = 1 / (q * rho * mobility)  # cm-3
density_si = density * 1e6
relative_permittivity = 11.7
permittivity = relative_permittivity * const.epsilon_0
barrier = 0.6                      # eV, rough
mass_l, mass_t = 0.92, 0.19        # units of electron mass, rough


def depletion_width(phi):
    return np.sqrt(2 * permittivity * phi / (q * density_si))


width = depletion_width(barrier)
# Potential drop as first moment of the uniform depletion charge
drop = quad(lambda s: q * density_si / permittivity * s * width * width,
            0, 1)[0]
assert abs(drop - barrier) < 1e-9

# Tunnelling exponent through the parabolic barrier, light mass
E00 = hbar / 2 * np.sqrt(density_si / (mass_t * m0 * permittivity))  # eV


def tunnel_exponent(phi):
    w = depletion_width(phi)
    return quad(lambda s: 2 * w / hbar * np.sqrt(
        2 * mass_t * m0 * q * phi * (1 - s) ** 2), 0, 1)[0]


assert abs(tunnel_exponent(barrier) / (barrier / E00) - 1) < 1e-8
barrier_change = 0.05              # eV
tunnel_factor = np.exp(tunnel_exponent(barrier + barrier_change)
                       - tunnel_exponent(barrier))

# Image-force lowering by direct search for the barrier top
image = q / (16 * np.pi * permittivity)
peak = minimize_scalar(
    lambda s: -(barrier * (1 - s) ** 2 - image / (s * width)),
    bounds=(1e-3, 0.9), method="bounded")
lowering = barrier + peak.fun

# Ballistic resistance of the silicon itself, current along a cube axis
valleys = [(2, (mass_l, mass_t, mass_t)), (4, (mass_t, mass_l, mass_t))]
valley_mass = (mass_l * mass_t ** 2) ** (1 / 3) * m0


def carrier_density(eta):
    integral = quad(lambda y: 2 * y * y / (1 + np.exp(y * y - eta)),
                    0, 8)[0]
    return (6 * 2 * (valley_mass * kT / (2 * np.pi * hbar ** 2)) ** 1.5
            * 2 / np.sqrt(np.pi) * integral)


eta = brentq(lambda e: carrier_density(e) / density_si - 1, -5, 15)
mode_mass = sum(g * np.sqrt(m[1] * m[2]) for g, m in valleys) * m0
modes = mode_mass * kT * np.log1p(np.exp(eta)) / (2 * np.pi * hbar ** 2)
ballistic = 1 / (2 * q ** 2 / const.h * modes) * 1e4   # ohm cm2
ballistic_length = ballistic / rho * cm_to_nm

# Independent direct sums over wavevector, one octant by symmetry
points = 80
sum_density = sum_conductance = 0.0
for number, masses in valleys:
    masses = np.array(masses) * m0
    steps = np.sqrt(2 * masses * 30 * kT) / hbar / points
    kx, ky, kz = [(np.arange(points) + 0.5) * h for h in steps]
    energy = hbar ** 2 / 2 * (kx[:, None, None] ** 2 / masses[0]
                              + ky[None, :, None] ** 2 / masses[1]
                              + kz[None, None, :] ** 2 / masses[2])
    occupation = 1 / (1 + np.exp(energy / kT - eta))
    cell = number * 2 * np.prod(steps) / (2 * np.pi) ** 3
    sum_density += 8 * cell * occupation.sum()
    velocity = hbar * kx[:, None, None] / masses[0]
    sum_conductance += 4 * cell * q ** 2 * np.sum(
        velocity * occupation * (1 - occupation) / kT)
assert abs(sum_density / density_si - 1) < 2e-3
assert abs(sum_conductance * ballistic * 1e-4 - 1) < 3e-3

# Linear-response checks and sensitivity
field = current_density * rho      # V/cm
drift_velocity = mobility * field
saturation_velocity = 1e7          # cm/s, rough
thermal_voltage = kT / q
ell_higher_rho = rho_c / (1.1 * rho) * cm_to_nm
assert max(width * 1e9, ballistic_length) < 0.2 * ell
assert drift_velocity < 0.1 * saturation_velocity
assert contact_drop < thermal_voltage

# ---------------- Printed numbers ----------------
print(f"specific contact resistivity: {rho_c:.1e} ohm cm2")
print(f"bulk resistivity: {rho:.1e} ohm cm")
print(f"equivalent length: {ell / cm_to_nm:.2e} cm = {ell:.1f} nm")
print(f"equivalent length from conduction solver: {ell_solver:.3f} nm")
print(f"two equal contacts, equivalent length: {2 * ell:.1f} nm")
print(f"contact side: {side:.0f} nm")
print(f"contact area: {area:.2e} cm2")
print(f"contact resistance: {resistance:.1f} ohm")
print(f"current density: {current_density:.1e} A/cm2")
print(f"current: {current * 1e6:.1f} uA")
print(f"contact voltage drop: {contact_drop * 1e3:.1f} mV")
print(f"strip height: {strip_height:.0f} nm")
print(f"covered fraction of end face: {fraction:.2f}")
print(f"partial contact, area term: {ell / fraction:.1f} nm")
print(f"partial contact, spreading series: {spreading_series:.2f} nm")
print(f"partial contact, spreading solver: {spreading_solver:.2f} nm")
print(f"partial contact, total added length: {half_added:.1f} nm")
print(f"film thickness: {film:.0f} nm")
print(f"top contact length: {contact_length:.0f} nm")
print(f"transfer length: {transfer_length:.1f} nm")
print(f"top contact, uniform-current guess: "
      f"{ell * film / contact_length:.1f} nm")
print(f"top contact, transfer formula: {top_formula:.1f} nm")
print(f"top contact, 2D solver: {top_solver:.1f} nm")
print(f"temperature: {temperature:.0f} K")
print(f"mobility (rough): {mobility:.0f} cm2/Vs")
print(f"electron density: {density:.2e} cm-3")
print(f"relative permittivity (rough): {relative_permittivity:.1f}")
print(f"longitudinal, transverse mass (rough): "
      f"{mass_l:.2f}, {mass_t:.2f} m_e")
print(f"barrier (rough): {barrier:.2f} eV")
print(f"depletion width: {width * 1e9:.2f} nm")
print(f"Fermi level above band edge: {eta * thermal_voltage:.3f} eV")
print(f"ballistic resistance times area: {ballistic:.2e} ohm cm2")
print(f"bulk length of equal resistance: {ballistic_length:.2f} nm")
print(f"tunnelling energy E00: {E00:.3f} eV")
print(f"tunnelling exponent: {tunnel_exponent(barrier):.2f}")
print(f"barrier increase: {barrier_change:.2f} eV")
print(f"resulting factor in exponential part: {tunnel_factor:.2f}")
print(f"image-force lowering: {lowering:.3f} eV")
print(f"thermal voltage: {thermal_voltage * 1e3:.1f} mV")
print(f"bulk field: {field:.1e} V/cm")
print(f"drift velocity: {drift_velocity:.1e} cm/s")
print(f"saturation velocity (rough): {saturation_velocity:.1e} cm/s")
print(f"equivalent length if rho is 10% higher: {ell_higher_rho:.1f} nm")
print("all assertions hold")
```

Output:

```
specific contact resistivity: 1.0e-08 ohm cm2
bulk resistivity: 1.0e-03 ohm cm
equivalent length: 1.00e-05 cm = 100.0 nm
equivalent length from conduction solver: 100.000 nm
two equal contacts, equivalent length: 200.0 nm
contact side: 40 nm
contact area: 1.60e-11 cm2
contact resistance: 625.0 ohm
current density: 1.0e+06 A/cm2
current: 16.0 uA
contact voltage drop: 10.0 mV
strip height: 40 nm
covered fraction of end face: 0.50
partial contact, area term: 200.0 nm
partial contact, spreading series: 10.86 nm
partial contact, spreading solver: 10.79 nm
partial contact, total added length: 210.8 nm
film thickness: 20 nm
top contact length: 40 nm
transfer length: 44.7 nm
top contact, uniform-current guess: 50.0 nm
top contact, transfer formula: 62.7 nm
top contact, 2D solver: 65.8 nm
temperature: 300 K
mobility (rough): 100 cm2/Vs
electron density: 6.24e+19 cm-3
relative permittivity (rough): 11.7
longitudinal, transverse mass (rough): 0.92, 0.19 m_e
barrier (rough): 0.60 eV
depletion width: 3.53 nm
Fermi level above band edge: 0.041 eV
ballistic resistance times area: 6.52e-10 ohm cm2
bulk length of equal resistance: 6.52 nm
tunnelling energy E00: 0.098 eV
tunnelling exponent: 6.10
barrier increase: 0.05 eV
resulting factor in exponential part: 1.66
image-force lowering: 0.200 eV
thermal voltage: 25.9 mV
bulk field: 1.0e+03 V/cm
drift velocity: 1.0e+05 cm/s
saturation velocity (rough): 1.0e+07 cm/s
equivalent length if rho is 10% higher: 90.9 nm
all assertions hold
```
